# When the Lorentz field fails in a cubic perovskite: verification in Python

```python
"""
Result under test: in a cubic perovskite ABO3 of point dipoles the field at
an ion is E + 4 pi P/3 + sum_j S_ij p_j (Gaussian form, lengths in units of
the lattice constant a).  S does not vanish for pairs involving oxygen.
With polarizability volumes alpha/a^3 the permittivity eps obeys
 (eps-1)/(eps+2) = (4 pi/3) [aA + aB + 3 aO + 1.5 aO g^2/Delta]
 g     = U aB - V aA + V aO
 Delta = 1 + aO V - 1.5 aO (U^2 aB + V^2 aA + V^2 aO/3)
U = S(0,0,1/2), V = -S(1/2,1/2,0): z field of z dipoles on a simple cubic
lattice, summed in spheres, at the given offset from a lattice point.
O_par is the oxygen whose B-O chain runs along the field; O_perp the others.
"""
import numpy as np
from scipy.special import erf, erfc
from scipy.constants import epsilon_0

LORENTZ = 4 * np.pi / 3


def lattice_vectors(offset, reach_xy, reach_z):
    n = np.arange(-reach_xy, reach_xy + 1)
    m = np.arange(-reach_z, reach_z + 1)
    x, y, z = np.meshgrid(n + offset[0], n + offset[1], m + offset[2],
                          indexing="ij")
    keep = x**2 + y**2 + z**2 > 1e-12
    return x[keep], y[keep], z[keep]


def direct_sum(offset, aspect=1.0, radius=10.0, width=1.5):
    """Dipole sum over a smooth-edged spheroid centred on the field point.
    The smooth edge is an average over sharp spheroids of the same shape."""
    reach = int(np.ceil(radius + 6 * width)) + 1
    x, y, z = lattice_vectors(offset, reach, int(np.ceil(reach * aspect)))
    r2 = x**2 + y**2 + z**2
    scaled = np.sqrt(x**2 + y**2 + (z / aspect)**2)
    weight = 0.5 * erfc((scaled - radius) / width)
    return np.sum(weight * (3 * z**2 - r2) / r2**2.5)


def plane_sum(x, y, cut=8):
    """Same constant at offset (x, y, 1/2), from planes normal to z."""
    total = 0.0
    for m in range(-cut, cut + 1):
        for n in range(-cut, cut + 1):
            if m or n:
                G = 2 * np.pi * np.hypot(m, n)
                phase = np.cos(2 * np.pi * (m * x + n * y))
                total += G * phase / np.sinh(G / 2)
    return 8 * np.pi / 3 + 2 * np.pi * total


# Lattice constants by two roads
U = plane_sum(0, 0)
V = 2 * plane_sum(0.5, 0)
U_direct = direct_sum((0, 0, 0.5))
V_direct = -direct_sum((0.5, 0.5, 0))
assert abs(U - U_direct) < 1e-6
assert abs(V - V_direct) < 1e-6
assert abs(direct_sum((0.5, 0, 0)) + U / 2) < 1e-6
assert abs(plane_sum(0.5, 0.5)) < 1e-8
assert abs(direct_sum((0.5, 0.5, 0.5))) < 1e-6

# Macroscopic term: a prolate sample must obey S + 4 pi/3 - 4 pi N_z
aspect = 2.0
root = np.sqrt(aspect**2 - 1)
N_z = (aspect / root * np.log(aspect + root) - 1) / root**2
prolate = direct_sum((0, 0, 0.5), aspect)
prolate_formula = U + LORENTZ - 4 * np.pi * N_z
assert abs(prolate - prolate_formula) < 1e-5

# Full interaction matrix from direct sums only
names = ["A", "B", "O_perp(x)", "O_perp(y)", "O_par"]
sites = np.array([[0, 0, 0], [0.5, 0.5, 0.5], [0, 0.5, 0.5],
                  [0.5, 0, 0.5], [0.5, 0.5, 0]])
S = np.array([[direct_sum(ri - rj) for rj in sites] for ri in sites])


def solve(alpha, interaction):
    """Permittivity, site fields and dipoles for unit macroscopic field."""
    matrix = np.diag(1 / alpha) - LORENTZ - interaction
    dipoles = np.linalg.solve(matrix, np.ones(5))
    stable = np.linalg.eigvalsh((matrix + matrix.T) / 2)[0] > 0
    return 1 + 4 * np.pi * dipoles.sum(), dipoles / alpha, dipoles, stable


def clausius_mossotti(total_alpha):
    y = LORENTZ * total_alpha
    return (1 + 2 * y) / (1 - y)


def closed_form(aA, aB, aO):
    g = U * aB - V * aA + V * aO
    Delta = 1 + aO * V - 1.5 * aO * (U**2 * aB + V**2 * aA + V**2 * aO / 3)
    extra = 1.5 * aO * g**2 / Delta
    return g, Delta, extra, clausius_mossotti(aA + aB + 3 * aO + extra)


# Random polarizabilities: closed form, sign of Delta, and sign of the shift
rng = np.random.default_rng(4)
stable_cases = 0
for _ in range(400):
    aA, aB, aO = rng.uniform([0.001, 0.001, 0.005], [0.05, 0.03, 0.05])
    eps_r, _, _, stable = solve(np.array([aA, aB, aO, aO, aO]), S)
    if stable:
        stable_cases += 1
        _, Delta_r, _, eps_c = closed_form(aA, aB, aO)
        assert Delta_r > 0
        assert abs(1 / eps_r - 1 / eps_c) < 1e-6
        assert 1 / eps_r <= 1 / clausius_mossotti(aA + aB + 3 * aO) + 1e-7
assert stable_cases > 50

# Prescribed dipoles: internal field divided by 4 pi P/3
patterns = {"only A": [1, 0, 0, 0, 0], "only B": [0, 1, 0, 0, 0],
            "only O": [0, 0, 1, 1, 1], "all equal": [1, 1, 1, 1, 1]}
ratios = {}
for label, p in patterns.items():
    p = np.array(p, float)
    ratios[label] = 1 + S @ p / (LORENTZ * p.sum())
    assert np.allclose(ratios[label][:2], 1, atol=1e-6)
    assert abs(ratios[label][2:].mean() - 1) < 1e-6

# Worked example
a_nm = 0.39
volumes = np.array([0.0010, 0.0002, 0.0023, 0.0023, 0.0023])
E_MVcm = 0.1
alpha = volumes / a_nm**3
eps, local, dip, stable = solve(alpha, S)
assert stable
eps_CM = clausius_mossotti(alpha.sum())
g, Delta, extra, eps_closed = closed_form(*alpha[:3])
assert abs(eps - eps_closed) < 1e-5
F = (eps + 2) / 3
D = 1.5 * alpha[2] * g * F / Delta
assert abs(D - (dip[4] - dip[2])) < 1e-6
par = U * dip[1] - V * dip[0] + V * dip[2]
perp = (-U * dip[1] + V * dip[0] + V * dip[4]) / 2 - V * dip[2]
predicted = F + np.array([-V * D, U * D, perp, perp, par])
assert np.allclose(local, predicted, atol=1e-5)
P_SI = epsilon_0 * (eps - 1) * E_MVcm * 1e8
P_uCcm2 = P_SI * 100
lorentz_part = P_SI / (3 * epsilon_0) / 1e8
assert abs(E_MVcm + lorentz_part - F * E_MVcm) < 1e-9


# Neglected effects
def cloud_derivatives(r, w):
    """phi'' and phi'/r for phi = erf(r/w)/r, a Gaussian charge cloud."""
    gauss = np.exp(-(r / w)**2) / np.sqrt(np.pi)
    second = 2 * erf(r / w) / r**3 - 4 * gauss * (1 / (w * r**2) + 1 / w**3)
    first_over_r = -erf(r / w) / r**3 + 2 * gauss / (w * r**2)
    return second, first_over_r


def cloud_correction(offset, w):
    x, y, z = lattice_vectors(offset, 3, 3)
    r = np.sqrt(x**2 + y**2 + z**2)
    along, across = cloud_derivatives(r, w)
    c2 = (z / r)**2
    return np.sum(c2 * along + (1 - c2) * across - (3 * c2 - 1) / r**3)


h, r0, w0 = 1e-4, 0.5, 0.25
phi = [erf(r / w0) / r for r in (r0 - h, r0, r0 + h)]
second, first_over_r = cloud_derivatives(r0, w0)
assert abs((phi[0] - 2 * phi[1] + phi[2]) / h**2 - second) < 1e-4
assert abs((phi[2] - phi[0]) / (2 * h) / r0 - first_over_r) < 1e-4

eps_cloud = {}
for w_nm in (0.08, 0.10):
    C = np.array([[cloud_correction(ri - rj, w_nm / a_nm) for rj in sites]
                  for ri in sites])
    eps_cloud[w_nm], _, _, ok = solve(alpha, S + C)
    assert ok
anisotropy = 1.2
transverse = 3 / (2 + anisotropy)
factors = np.array([1, 1, transverse, transverse, anisotropy * transverse])
eps_aniso, _, _, ok_aniso = solve(alpha * factors, S)
expansion = 0.001
eps_expand, _, _, ok_expand = solve(alpha / (1 + expansion)**3, S)
photon_eV, oscillator_eV = 1.0, 10.0
dispersion = 1 / (1 - (photon_eV / oscillator_eV)**2)
eps_photon, _, _, ok_photon = solve(alpha * dispersion, S)
assert ok_aniso and ok_expand and ok_photon

# Printed numbers
print(f"Lorentz factor 4 pi/3 = {LORENTZ:.4f}")
print(f"U: planes {U:.6f}, direct {U_direct:.6f} (1/a^3)")
print(f"V: planes {V:.6f}, direct {V_direct:.6f} (1/a^3)")
print(f"S at (1/2,1/2,1/2), direct: {abs(direct_sum(sites[1])):.1e}")
print(f"U shift, plane cutoff 4 to 8: {abs(U - plane_sum(0, 0, 4)):.1e}")
shift = abs(U_direct - direct_sum((0, 0, 0.5), radius=8.0))
print(f"U shift, direct radius 8a to 10a: {shift:.1e}")
print(f"prolate sample, aspect {aspect:.0f}: N_z = {N_z:.5f}")
print(f"  sum {prolate:.5f}, formula {prolate_formula:.5f}")
print("internal field / (4 pi P/3), prescribed dipoles:")
for label, q in ratios.items():
    print(f"  {label}: A {q[0]:.3f}, B {q[1]:.3f}, "
          f"O_par {q[4]:.3f}, O_perp {q[2]:.3f}")
print(f"random stable cases tested: {stable_cases} of 400")
print(f"a = {a_nm} nm, a^3 = {a_nm**3:.6f} nm^3")
print(f"volumes A, B, O = {volumes[0]:.4f}, {volumes[1]:.4f}, "
      f"{volumes[2]:.4f} nm^3")
print(f"alpha/a^3 A, B, O = {alpha[0]:.6f}, {alpha[1]:.6f}, {alpha[2]:.6f}")
print(f"sum of alpha/a^3 = {alpha.sum():.6f}")
print(f"g = {g:.5f}, Delta = {Delta:.5f}")
print(f"extra term = {extra:.6f}, {100 * extra / alpha.sum():.2f} % of sum")
print(f"D/F = {D / F:.6f}")
print(f"permittivity, Clausius-Mossotti = {eps_CM:.4f}")
print(f"permittivity, with site fields = {eps:.4f}")
print(f"macroscopic field E = {E_MVcm:.3f} MV/cm")
print(f"P = {P_uCcm2:.5f} uC/cm2")
print(f"P/(3 eps0) = {lorentz_part:.4f} MV/cm")
print(f"Lorentz field F = {F * E_MVcm:.4f} MV/cm")
print("site field, and (site field - E)/(P/(3 eps0)):")
for i in (0, 1, 4, 2):
    field = local[i] * E_MVcm
    label = "O_perp" if i == 2 else names[i]
    print(f"  {label}: {field:.4f} MV/cm, "
          f"{(field - E_MVcm) / lorentz_part:.3f}")
print("permittivity when a neglected effect is put in:")
for w_nm, value in eps_cloud.items():
    print(f"  Gaussian clouds, pair width {w_nm:.2f} nm: {value:.4f}")
print(f"  O polarizability ratio {anisotropy:.1f} along B-O: {eps_aniso:.4f}")
print(f"  lattice expansion {100 * expansion:.1f} %: {eps_expand:.4f}")
print(f"  {photon_eV:.0f} eV light, {oscillator_eV:.0f} eV oscillators: "
      f"{eps_photon:.4f}")
print("done: every assertion held")
```

Running it gives:

```
Lorentz factor 4 pi/3 = 4.1888
U: planes 30.082041, direct 30.082041 (1/a^3)
V: planes 8.667731, direct 8.667731 (1/a^3)
S at (1/2,1/2,1/2), direct: 2.2e-16
U shift, plane cutoff 4 to 8: 8.4e-04
U shift, direct radius 8a to 10a: 1.2e-11
prolate sample, aspect 2: N_z = 0.17356
  sum 32.08976, formula 32.08976
internal field / (4 pi P/3), prescribed dipoles:
  only A: A 1.000, B 1.000, O_par -1.069, O_perp 2.035
  only B: A 1.000, B 1.000, O_par 8.182, O_perp -2.591
  only O: A 1.000, B 1.000, O_par 1.690, O_perp 0.655
  all equal: A 1.000, B 1.000, O_par 2.436, O_perp 0.282
random stable cases tested: 298 of 400
a = 0.39 nm, a^3 = 0.059319 nm^3
volumes A, B, O = 0.0010, 0.0002, 0.0023 nm^3
alpha/a^3 A, B, O = 0.016858, 0.003372, 0.038773
sum of alpha/a^3 = 0.136550
g = 0.29138, Delta = 1.02849
extra term = 0.004801, 3.52 % of sum
D/F = 0.016477
permittivity, Clausius-Mossotti = 5.0090
permittivity, with site fields = 5.3546
macroscopic field E = 0.100 MV/cm
P = 0.03856 uC/cm2
P/(3 eps0) = 0.1452 MV/cm
Lorentz field F = 0.2452 MV/cm
site field, and (site field - E)/(P/(3 eps0)):
  A: 0.2101 MV/cm, 0.759
  B: 0.3667 MV/cm, 1.837
  O_par: 0.3263 MV/cm, 1.559
  O_perp: 0.2221 MV/cm, 0.841
permittivity when a neglected effect is put in:
  Gaussian clouds, pair width 0.08 nm: 5.2976
  Gaussian clouds, pair width 0.10 nm: 5.0620
  O polarizability ratio 1.2 along B-O: 5.7254
  lattice expansion 0.1 %: 5.3203
  1 eV light, 10 eV oscillators: 5.4727
done: every assertion held
```
